# Quasi-Landau level spacing near threshold in a planar hydrogen model: verification in Python

```python
# Quasi-Landau spacing at the field-free threshold (Hartree atomic units).
# Planar model (z=0): H = p^2/2 - Z/rho + g*Lz/2 + g^2 rho^2/8, g = B/B0 = cyclotron frequency.
# Symbols: m = Lz, E' = E - m g/2, h = g^(1/3), eps = E'/g^(2/3), mu = m h, x = rho h^2, tau = g t.
# WKB: S(eps,mu) = int sqrt(P)/x dx = (n+1/2) pi h,  P = 2 eps x^2 + 2x - x^4/4 - mu^2.
# Result under test: dE/dn = g pi/(tau/2) = (3/2) g [1 - kappa eps - eta mu^2 + ...],
# kappa = 2 B(5/6,1/2)/(3 pi), eta = B(1/6,1/2)/(12 pi), n+1/2 = c/h at E'=0, m=0,
# c = 2 B(1/6,3/2)/(3 pi); the planar m=0 orbit is unstable in z at eps=0.
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import beta
from scipy.constants import physical_constants as pc

pi = np.pi
kappa = 2*beta(5/6, 1/2)/(3*pi)
eta = beta(1/6, 1/2)/(12*pi)
c0 = 2*beta(1/6, 3/2)/(3*pi)

def turning(eps, mu):
    coeff = [-0.25, 0, 2*eps, 2] + ([-mu*mu] if mu != 0 else [])
    r = sorted(z.real for z in np.roots(coeff) if abs(z.imag) < 1e-9 and z.real > 0)
    return (0.0, r[0]) if mu == 0 else (r[0], r[1])

def radial(eps, mu, kind):
    # P = (x-a)(b-x)Q(x), x = a + d(1 - cos th) removes the endpoint square roots
    a, b = turning(eps, mu)
    d, q1 = (b-a)/2, (a+b)/4
    q0 = (2 + a*b*q1)/(a+b)
    def f(th):
        x = a + 2*d*np.sin(th/2)**2
        rq = np.sqrt(x*x/4 + q1*x + q0)
        if kind == "half_period":
            return x/rq
        if kind == "K0":
            return 1/rq
        if kind == "H0":
            return (d*np.sin(th))**2*rq
        return d*(1+np.cos(th))*rq if a == 0 else (d*np.sin(th))**2*rq/x
    return quad(f, 0, pi, points=[0.003, 0.01, 0.03, 0.1, 0.3, 1.0],
                epsabs=1e-13, epsrel=1e-12, limit=400)[0]

S = lambda e, u: radial(e, u, "action")
half = lambda e, u: radial(e, u, "half_period")
extrap = lambda f1, h1, f2, h2: (f2*h1**2 - f1*h2**2)/(h1**2 - h2**2)

# closed forms against quadrature and finite differences
assert abs(half(0, 0) - 2*pi/3) < 1e-10
assert abs(S(0, 0) - pi*c0) < 1e-10
dl = 1e-4
for e, u in [(0, 0), (0.3, 0.5), (-0.4, 0.2)]:
    assert abs((S(e+dl, u) - S(e-dl, u))/(2*dl) - half(e, u)) < 1e-6
kappa_fd = (half(dl, 0) - half(-dl, 0))/(2*dl)/half(0, 0)
assert abs(kappa_fd - kappa) < 1e-6
rel = lambda u: (half(0, u)/half(0, 0) - 1)/u**2
eta_fd = extrap(rel(0.1), 0.1, rel(0.05), 0.05)
assert abs(eta_fd - eta) < 1e-4
assert abs(half(0, 0.5) - radial(0, 0.5, "H0") - (2/3)*0.25*radial(0, 0.5, "K0")) < 1e-10
for u in (0.02, 0.05):
    assert abs(S(0, u) - S(0, 0) + pi*u) < u*u
assert abs(pi/half(1000., 0) - 1) < 2e-3
assert abs(pi/half(-20., 0)/40**1.5 - 1) < 1e-3

# Newton's equations with Lorentz force (g=1), plus linearized z motion
def newton(t, y):
    r3 = (y[0]**2 + y[1]**2)**1.5
    return [y[2], y[3], -y[0]/r3 - y[3], -y[1]/r3 + y[2], y[5], -y[4]/r3, y[7], -y[6]/r3]
opt = dict(method="DOP853", rtol=1e-12, atol=1e-13)
def one_radial_period(eps, mu):
    b = turning(eps, mu)[1]
    first = solve_ivp(newton, (0, 0.5), [b, 0, 0, mu/b + b/2, 1, 0, 0, 1], **opt)
    apo = lambda t, y: y[0]*y[2] + y[1]*y[3]
    apo.terminal, apo.direction = True, -1
    s = solve_ivp(newton, (0.5, 20), first.y[:, -1], events=apo, **opt)
    return s.t_events[0][0], s.y_events[0][0][4] + s.y_events[0][0][7]
for e, u in [(0.3, 0.5), (0.0, -0.3)]:
    assert abs(one_radial_period(e, u)[0] - 2*half(e, u)) < 1e-7
hit = lambda t, y: np.hypot(y[0], y[1]) - 1e-4
hit.terminal = True
t_fall = solve_ivp(newton, (0, 5), [2, 0, 0, 1, 1, 0, 0, 1], events=hit, **opt).t_events[0][0]
assert abs(t_fall - 2*pi/3) < 2e-6   # the last 1e-4 of the fall takes about 5e-7

# transverse stability in regularized coordinates (m=0)
def trace(eps):
    def f(s, y):
        k = 2*eps + y[0]**4/16
        return [y[1], 2*eps*y[0] - 3*y[0]**5/16, y[3], k*y[2], y[5], k*y[4]]
    back = lambda s, y: y[0]
    back.terminal, back.direction = True, -1
    y = solve_ivp(f, (0, 30), [0, 2, 1, 0, 0, 1], events=back, **opt).y_events[0][0]
    return y[2] + y[5]
tr0, tr_cart = trace(0.0), one_radial_period(0.0, 0.01)[1]
assert tr0 > 2 and abs(tr_cart + tr0) < 0.1   # finite mu = 0.01 in the Cartesian run
assert abs(trace(-0.3)) < 2
eps_stab = brentq(lambda e: trace(e) - 2, -0.2, -0.05)

# exact levels E' of the planar Hamiltonian: rho = s^2, 2D oscillator basis of frequency w
def levels(g, m, w, N, Z=1.0):
    al, k = 2*abs(m), np.arange(N+3)
    off = -np.sqrt((k[:-1]+1.0)*(k[:-1]+1.0+al))
    X = (np.diag(2.0*k+al+1) + np.diag(off, 1) + np.diag(off, -1))/w
    X3, X = (X @ X @ X)[:N, :N], X[:N, :N]
    A = np.diag(w*(2.0*k[:N]+al+1)) - w*w*X/2 - 4*Z*np.eye(N) + g*g*X3/2
    return eigh(A, 4*X, eigvals_only=True)
wkb = lambda n, m, h: h*h*brentq(lambda e: S(e, m*h) - (n+0.5)*pi*h, -0.5, 0.5, xtol=1e-13)

B = 5.0
g = B/pc["atomic unit of mag. flux density"][0]
h = g**(1/3)
nn = np.arange(5, 41)
for m in (0, 1):
    assert np.allclose(levels(0, m, 2*h, 230)[nn], -0.5/(nn+m+0.5)**2, rtol=1e-8, atol=0)
    assert np.allclose(levels(g, m, 2*h, 230, Z=0.0)[:20],
                       g*(np.arange(20) + (m+1)/2), rtol=1e-7, atol=0)

print(f"c = {c0:.6f}, kappa = {kappa:.6f}, eta = {eta:.6f} (dimensionless)")
print(f"finite-difference kappa = {kappa_fd:.6f}, eta = {eta_fd:.6f}")
print(f"S(0,0) = {S(0,0):.6f}, tau/2 = {half(0,0):.6f}, Newton fall time = {t_fall:.6f} (scaled)")
print(f"d(tau/2)/d eps = {kappa*2*pi/3:.6f}, d(tau/2)/d mu^2 = {eta*2*pi/3:.6f} (scaled)")
for e in (-1.0, -0.5, 0.0, 0.5, 1.0, 5.0, 50.0):
    print(f"eps = {e:5.1f}: WKB dE/dn = {pi/half(e, 0):.5f} g")
print(f"monodromy trace eps=0: {tr0:.6f}; Cartesian mu=0.01: {tr_cart:.4f}")
print(f"stability exponent per return = {np.arccosh(tr0/2):.5f}; trace=2 at eps = {eps_stab:.6f}")

# fields at which WKB level n lies at E=0 (m=0)
res = {}
print("fields with WKB level n at E=0: n, h, E_n/g, central spacing/g, second difference/(g h)")
for n in (10, 20, 40, 80):
    hn = c0/(n+0.5)
    ev = levels(hn**3, 0, 2*hn, 4*n+60)/hn**3
    res[n] = (hn, ev[n], (ev[n+1]-ev[n-1])/2, (ev[n+1]-2*ev[n]+ev[n-1])/hn)
    assert abs(ev[n]) < 0.02 and abs(res[n][2] - 1.5) < 1.5*hn**2
    print(f"  {n:3d} {hn:.6f} {ev[n]:+.6f} {res[n][2]:.6f} {res[n][3]:+.6f}")
sp0 = extrap(res[40][2], res[40][0], res[80][2], res[80][0])
sd0 = extrap(res[40][3], res[40][0], res[80][3], res[80][0])
assert abs(sp0 - 1.5) < 2e-5
assert abs(sd0 + 2.25*kappa) < 2e-4
assert abs(res[40][1]/res[80][1]/(res[40][0]/res[80][0]) - 1) < 0.02   # WKB error/g is O(h)
print(f"h->0: spacing = {sp0:.6f} g, second difference = {sd0:.5f} g h, -9 kappa/4 = {-2.25*kappa:.5f}")

# worked example
cm = pc["hartree-inverse meter relationship"][0]/100
ghz = pc["hartree-hertz relationship"][0]/1e9
T = 2*half(0, 0)/g
spacing = 2*pi/T
print(f"B = {B:.1f} T, B0 = {B/g:.2f} T, g = {g:.6e} hartree, h = {h:.6f}")
print(f"outer turning point = {turning(0, 0)[1]/h**2:.1f} bohr")
print(f"radial period = {T:.5e} a.u. = {T*pc['atomic unit of time'][0]*1e12:.4f} ps")
print(f"n+1/2 at E=0, m=0: {c0/h:.4f}")
print(f"2 pi/T = {spacing:.6e} hartree = {spacing*cm:.4f} cm^-1 = {spacing*ghz:.2f} GHz")
print(f"cyclotron quantum = {g*cm:.4f} cm^-1")
th = levels(g, 0, 2*h, 230, Z=0.0)[0]
print(f"Landau threshold m=0: {th/g:.4f} g, eps = {th/h**2:.5f}, WKB dE/dn = {pi/half(th/h**2, 0):.5f} g")
for m in (0, -1):
    ev = levels(g, m, 2*h, 230)
    assert np.max(np.abs(ev[39:44] - levels(g, m, 1.7*h, 310)[39:44])) < 1e-6*g
    print(f"m = {m}: n, E quantum/g, E WKB/g, quantum spacing to n+1 /g")
    for n in range(39, 44):
        ew = wkb(n, m, h)
        assert abs(ev[n] - ew) < 5e-3*g
        print(f"  {n} {ev[n]/g + m/2:+.5f} {ew/g + m/2:+.5f} {(ev[n+1]-ev[n])/g:.5f}")
    n0 = int(np.sum(ev + m*g/2 < 0)) - 1
    emid = (ev[n0] + ev[n0+1])/(2*h*h)
    lin = 1.5*(1 - kappa*emid - eta*(m*h)**2)
    dq = (ev[n0+1] - ev[n0])/g
    assert abs(dq - lin) < 2e-3   # neglected terms are of order h^2
    print(f"  pair across E=0: n = {n0},{n0+1}, midpoint eps = {emid:+.5f}, mu = {m*h:+.5f}")
    print(f"  spacing quantum = {dq:.5f} g = {dq*g*cm:.4f} cm^-1, linear formula = {lin:.5f} g")
print("finished without a failed check")
```

Output:

```
c = 1.159595, kappa = 0.475449, eta = 0.193266 (dimensionless)
finite-difference kappa = 0.475449, eta = 0.193266
S(0,0) = 3.642976, tau/2 = 2.094395, Newton fall time = 2.094395 (scaled)
d(tau/2)/d eps = 0.995779, d(tau/2)/d mu^2 = 0.404775 (scaled)
eps =  -1.0: WKB dE/dn = 3.47615 g
eps =  -0.5: WKB dE/dn = 2.11302 g
eps =   0.0: WKB dE/dn = 1.50000 g
eps =   0.5: WKB dE/dn = 1.27222 g
eps =   1.0: WKB dE/dn = 1.17545 g
eps =   5.0: WKB dE/dn = 1.03694 g
eps =  50.0: WKB dE/dn = 1.00223 g
monodromy trace eps=0: 4.000000; Cartesian mu=0.01: -3.9999
stability exponent per return = 1.31696; trace=2 at eps = -0.127269
fields with WKB level n at E=0: n, h, E_n/g, central spacing/g, second difference/(g h)
   10 0.110438 +0.003281 1.508087 -1.090080
   20 0.056566 +0.001681 1.502091 -1.075016
   40 0.028632 +0.000851 1.500534 -1.071103
   80 0.014405 +0.000428 1.500135 -1.070100
h->0: spacing = 1.500000 g, second difference = -1.06976 g h, -9 kappa/4 = -1.06976
B = 5.0 T, B0 = 235051.76 T, g = 2.127191e-05 hartree, h = 0.027708
outer turning point = 2605.1 bohr
radial period = 1.96916e+05 a.u. = 4.7632 ps
n+1/2 at E=0, m=0: 41.8508
2 pi/T = 3.190787e-05 hartree = 7.0030 cm^-1 = 209.94 GHz
cyclotron quantum = 4.6686 cm^-1
Landau threshold m=0: 0.5000 g, eps = 0.01385, WKB dE/dn = 1.49026 g
m = 0: n, E quantum/g, E WKB/g, quantum spacing to n+1 /g
  39 -3.61461 -3.61548 1.56081
  40 -2.05380 -2.05465 1.52651
  41 -0.52729 -0.52812 1.49572
  42 +0.96843 +0.96762 1.46797
  43 +2.43640 +2.43560 1.44286
  pair across E=0: n = 41,42, midpoint eps = +0.00611, mu = +0.00000
  spacing quantum = 1.49572 g = 6.9830 cm^-1, linear formula = 1.49564 g
m = -1: n, E quantum/g, E WKB/g, quantum spacing to n+1 /g
  39 -2.55857 -2.55942 1.52639
  40 -1.03219 -1.03302 1.49560
  41 +0.46341 +0.46260 1.46785
  42 +1.93126 +1.93046 1.44274
  43 +3.37400 +3.37322 1.41994
  pair across E=0: n = 40,41, midpoint eps = +0.00597, mu = -0.02771
  spacing quantum = 1.49560 g = 6.9824 cm^-1, linear formula = 1.49552 g
finished without a failed check
```
